# Why force-constant defects scatter as the fourth power of frequency: test program

```python
"""
Result under test: an isolated short-ranged force-constant defect in a free 3D
crystal scatters low-frequency phonons at a rate ~ frequency^4 when every row of
its force-constant change sums to zero and its elastic polarizability A is not
zero (if A vanishes, the power is higher); if the row sums fail, the rate in
general tends to a constant.

Model: fcc lattice, one mass point per primitive cell, central springs between
nearest neighbours.  Reduced units: spring k = 1, mass M = 1, half cubic edge = 1.
V  change of the dynamical matrix on 13 sites (a centre and its 12 neighbours)
G  host Green function (w^2 + i0 - D)^-1,   T = V (1 - G V)^-1
w  angular frequency; rates are energy decay rates per defect fraction per cell
A  static elastic polarizability: relaxed energy change g.A.g/2 for gradient g
"""
from functools import lru_cache
import numpy as np
import scipy.fft
import scipy.linalg
import scipy.sparse as sp
from scipy import constants as const

pi = np.pi
CELL = 2.0                                    # primitive cell volume
HALF = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0],
                 [0, 1, -1], [1, 0, -1], [1, -1, 0]])
UNIT = HALF / np.sqrt(2.0)
PROJ = np.einsum('bi,bj->bij', UNIT, UNIT)
SITES = np.vstack([np.zeros((1, 3), int), HALF, -HALF])
NS = len(SITES)


def lattice_index(r):
    """Integer coordinates along (0,1,1), (1,0,1), (1,1,0)."""
    x, y, z = np.asarray(r).T
    return np.stack([(y + z - x) // 2, (x + z - y) // 2, (x + y - z) // 2], -1)


# ---------- host Green function: imaginary frequencies, then continuation ----
NODES = 0.65 + 0.40 * np.cos(pi * (np.arange(11) + 0.5) / 11)


def green_samples(L):
    p = 2 * pi / L * np.arange(L)
    axes = [p[:, None, None], p[None, :, None], p[None, None, :]]
    D = {(i, j): np.zeros((L, L, L)) for i in range(3) for j in range(i, 3)}
    for n, pr in zip(lattice_index(HALF), PROJ):
        s = 4 * np.sin(0.5 * sum(n[a] * axes[a] for a in range(3)))**2
        for (i, j) in D:
            if pr[i, j] != 0:
                D[i, j] += pr[i, j] * s
    idx = lattice_index(SITES)
    d = (idx[:, None, :] - idx[None, :, :]) % L
    out = np.zeros((len(NODES), NS, 3, NS, 3))
    xy, xz, yz = D[0, 1], D[0, 2], D[1, 2]
    for k, kap in enumerate(NODES):
        xx, yy, zz = (D[i, i] + kap**2 for i in range(3))
        cof = {(0, 0): yy * zz - yz**2, (0, 1): xz * yz - xy * zz,
               (0, 2): xy * yz - xz * yy, (1, 1): xx * zz - xz**2,
               (1, 2): xy * xz - xx * yz, (2, 2): xx * yy - xy**2}
        det = xx * cof[0, 0] + xy * cof[0, 1] + xz * cof[0, 2]
        for (i, j), c in cof.items():
            f = scipy.fft.ifftn(-c / det).real[d[..., 0], d[..., 1], d[..., 2]]
            out[k, :, i, :, j] = f
            out[k, :, j, :, i] = f
    return out.reshape(len(NODES), 3 * NS, 3 * NS)


FINE = green_samples(72)
COARSE = green_samples(56)


def green(w, samples=FINE):
    """Continue from frequency i*kappa to the real axis, kappa = -i w."""
    x = -1j * w
    wt = [np.prod([(x - b) / (a - b) for b in NODES if b != a]) for a in NODES]
    return np.tensordot(np.array(wt), samples, axes=1)


def tmatrix(V, w, samples=FINE):
    return V @ np.linalg.inv(np.eye(3 * NS) - green(w, samples) @ V)


# ---------- phonon states on the constant-frequency surface ------------------
def directions(nt):
    x, wx = np.polynomial.legendre.leggauss(nt)
    ph = (np.arange(2 * nt) + 0.5) * pi / nt
    st = np.sqrt(1 - x**2)
    n = np.stack([np.outer(st, np.cos(ph)), np.outer(st, np.sin(ph)),
                  np.outer(x, np.ones(2 * nt))], -1).reshape(-1, 3)
    return n, np.repeat(wx * pi / nt, 2 * nt)


@lru_cache(maxsize=None)
def shell(w, nt=20):
    """Plane waves on 13 sites, weights for delta(w^2 - w'^2), weighted sum."""
    n, dom = directions(nt)
    n, dom = np.repeat(n, 3, axis=0), np.repeat(dom, 3)
    rows = np.arange(len(n))
    branch = rows % 3

    def mode(q):
        ph = (q[:, None] * n) @ HALF.T
        D = np.einsum('nb,bij->nij', 4 * np.sin(ph / 2)**2, PROJ)
        dD = np.einsum('nb,bij->nij', 2 * np.sin(ph) * (n @ HALF.T), PROJ)
        lam, vec = np.linalg.eigh(D)
        e = vec[rows, :, branch]
        slope = np.einsum('ni,nij,nj->n', e, dD, e)
        return np.sqrt(lam[rows, branch]), e, slope

    small = np.full(len(n), 1e-3)
    q = w * small / mode(small)[0]
    for _ in range(8):
        om, e, slope = mode(q)
        q = q - (om - w) * 2 * om / slope
    om, e, slope = mode(q)
    assert np.max(np.abs(om / w - 1)) < 1e-8
    W = CELL / (8 * pi**3) * dom * q**2 / slope
    phase = np.exp(1j * (q[:, None] * n) @ SITES.T)
    b = (phase[:, :, None] * e[:, None, :]).reshape(len(n), 3 * NS)
    return b, W, (b * W[:, None]).T @ b.conj()


def rate(V, w, born=False, nt=20, samples=FINE):
    """Golden-rule rate averaged over all phonons of frequency w."""
    T = V if born else tmatrix(V, w, samples)
    _, W, M = shell(w, nt)
    return pi / w * np.trace(T @ M @ T.conj().T @ M).real / W.sum()


def exponent(V, w, born=False):
    return np.log2(rate(V, 2 * w, born) / rate(V, w, born))


# ---------- defects ----------------------------------------------------------
def bond_defect(blocks):
    V = np.zeros((NS, 3, NS, 3))
    for j in range(1, NS):
        B = blocks[(j - 1) % 6]
        V[0, :, 0, :] += B
        V[j, :, j, :] += B
        V[0, :, j, :] -= B
        V[j, :, 0, :] -= B
    return V.reshape(3 * NS, 3 * NS)


def site_term(site, value):
    V = np.zeros((3 * NS, 3 * NS))
    for i in range(3):
        V[3 * site + i, 3 * site + i] = value
    return V


SOFT, RESID, DIP = -0.5, 0.05, 0.1
good = bond_defect(SOFT * PROJ)
isotropic = bond_defect([0.2 * np.eye(3)] * 6)
residual = good + site_term(0, RESID)
forgotten = good.copy()
for s in range(NS):
    forgotten[3*s:3*s+3, 3*s:3*s+3] = 0.0
dipole = site_term(1, DIP) - site_term(7, DIP)

UNI = np.tile(np.eye(3), (NS, 1))             # uniform displacement
GRAD = np.einsum('la,ij->lija', SITES.astype(float),
                 np.eye(3)).reshape(3 * NS, 9)


def static_T(V):
    return tmatrix(V, 0.0).real


# ---------- real-space supercells --------------------------------------------
def cell_grid(L):
    g = np.stack(np.meshgrid(*[np.arange(L)] * 3, indexing='ij'), -1)
    return g.reshape(-1, 3)


def supercell(L):
    g = cell_grid(L)
    N = L**3
    first = np.tile(np.arange(N), 6)
    second = np.concatenate([((g + n) % L) @ np.array([L * L, L, 1])
                             for n in lattice_index(HALF)])
    kind = np.repeat(np.arange(6), N)
    r = np.repeat(np.arange(6 * N), 3)
    cf = (3 * first[:, None] + np.arange(3)).ravel()
    cs = (3 * second[:, None] + np.arange(3)).ravel()
    val = UNIT[kind].ravel()
    B = sp.coo_matrix((np.r_[-val, val], (np.r_[r, r], np.r_[cf, cs])),
                      shape=(6 * N, 3 * N)).tocsr()
    B.eliminate_zeros()
    return B, first, second, kind


def relaxed_polarizability(L):
    """Energy of a strained, relaxed supercell minus that of the perfect one."""
    B, first, second, kind = supercell(L)
    k = 1.0 + SOFT * ((first == 0) | (second == 0))
    s = np.einsum('bi,ba->bia', UNIT, HALF).reshape(6, 9)[kind]
    H = (B.T @ sp.diags(k) @ B).toarray()
    for c in range(3):
        H[c::3, c::3] += 1.0 / L**3           # fixes the free translation
    f = B.T @ (k[:, None] * s)
    return (s.T @ (k[:, None] * s) - s.T @ s
            - f.T @ scipy.linalg.solve(H, f, assume_a='pos'))


A_small, A_large = relaxed_polarizability(6), relaxed_polarizability(10)
A = (1000 * A_large - 216 * A_small) / (1000 - 216)
A_T = GRAD.T @ static_T(good) @ GRAD
cell_shift = np.abs(A_large - A).max() / np.abs(A).max()
A_error = np.abs(A_T - A).max() / np.abs(A).max()
assert A_error < 0.01


# ---------- elastic continuum ------------------------------------------------
def continuum(c11, c12, c44, pol):
    """State-density factor, quartic coefficient, mean speed."""
    n, dom = directions(24)
    C = (c12 + c44) * np.einsum('ni,nj->nij', n, n)
    for i in range(3):
        C[:, i, i] = c11 * n[:, i]**2 + c44 * (1 - n[:, i]**2)
    v2, vec = np.linalg.eigh(C)
    v = np.sqrt(v2)
    W = CELL / (8 * pi**3) * dom[:, None] / (2 * v**3)
    h = np.einsum('nis,na,ns->nsia', vec, n, 1 / v).reshape(-1, 9)
    S = (h * W.reshape(-1, 1)).T @ h
    Wt = W.sum()
    return Wt, pi * np.trace(pol @ S @ pol @ S) / Wt, (W * v).sum() / Wt


W1, a4, vmean = continuum(2.0, 1.0, 1.0, A)
a4_born = continuum(2.0, 1.0, 1.0, GRAD.T @ good @ GRAD)[1]
law_ratio = rate(good, 0.03) / (a4 * 0.03**4)
assert abs(law_ratio - 1) < 0.03


# ---------- Green function and energy balance --------------------------------
def continuation_ratio(w):
    """Imaginary part of G at one site: continued over surface integral."""
    return green(w)[0, 0].imag / (-pi * shell(w)[2][0, 0].real)


assert abs(continuation_ratio(0.3) - 1) < 0.02
_, W, M = shell(0.3)
extinction = -np.trace(tmatrix(good, 0.3) @ M).imag / (0.3 * W.sum())
balance = extinction / rate(good, 0.3)
assert abs(balance - 1) < 0.03


# ---------- scattered power in real time -------------------------------------
def simulated_rate(L=32, m=3, dt=0.2, ramp=35.0, start=55.0, stop=62.0):
    """Longitudinal wave along a cube axis drives one defect, switched on slowly.
    The scattered wave is absorbed by friction that grows smoothly away from the
    defect, so the power fed into it at the defect can settle."""
    B = supercell(L)[0]
    H = (B.T @ B).tocsr().astype(complex)
    ids = (lattice_index(SITES) % L) @ np.array([L * L, L, 1])
    dof = (3 * ids[:, None] + np.arange(3)).ravel()
    g = cell_grid(L)
    primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
    dist = np.full(L**3, np.inf)              # distance to the nearest image
    for shift in np.ndindex(2, 2, 2):
        pos = (g - L * np.array(shift)) @ primitive
        dist = np.minimum(dist, np.sqrt((pos**2).sum(axis=1)))
    friction = 2.5 * np.clip((dist - 7.0) / 15.5, 0.0, 1.0)**3
    half = np.repeat(friction, 3) * dt / 2
    q = 2 * pi * m / L
    w = float(np.sqrt(4 * (1 - np.cos(q))))
    wave = np.zeros((NS, 3), complex)
    wave[:, 0] = np.exp(1j * q * SITES[:, 0])
    wave = wave.ravel()
    x = np.zeros(3 * L**3, complex)
    old, power = x.copy(), []
    for step in range(int(round(stop / dt))):
        t = step * dt
        y = min(t / ramp, 1.0)
        on = y - np.sin(2 * pi * y) / (2 * pi)
        force = -on * (good @ (wave * np.exp(-1j * w * t) + x[dof]))
        acc = -(H @ x)
        acc[dof] += force
        new = (2 * x - (1 - half) * old + dt**2 * acc) / (1 + half)
        if t > start:
            vel = (new[dof] - old[dof]) / (2 * dt)
            power.append(np.vdot(vel, force).real)
        old, x = x, new
    tb = tmatrix(good, w) @ wave
    golden = pi / w * np.vdot(tb, shell(w)[2] @ tb).real
    drift = (max(power) - min(power)) / abs(np.mean(power))
    return w, np.mean(power) / w**2, golden, drift


w_sim, rate_sim, rate_golden, drift = simulated_rate()
cont_sim = continuation_ratio(w_sim)
assert abs(cont_sim - 1) < 0.05
assert abs(rate_sim / rate_golden - 1) < 0.10, (rate_sim, rate_golden, drift)

# ---------- invariance and exponents -----------------------------------------
assert np.abs(static_T(good) @ UNI).max() < 1e-10
spin = np.zeros(9)
spin[1], spin[3] = 1.0, -1.0                  # pure rotation about z
rot_central = np.abs(A_T @ spin).max()
rot_iso = np.abs(GRAD.T @ static_T(isotropic) @ GRAD @ spin).max()
assert rot_central < 1e-9 and rot_iso > 0.1
p_good, p_iso = exponent(good, 0.02), exponent(isotropic, 0.02)
assert abs(p_good - 4) < 0.03 and abs(p_iso - 4) < 0.03
p_res, p_for = exponent(residual, 0.001), exponent(forgotten, 0.001)
assert abs(p_res) < 0.03 and abs(p_for) < 0.03
p_dip_born, p_dip = exponent(dipole, 0.001, True), exponent(dipole, 0.001)
assert abs(p_dip_born - 2) < 0.03 and abs(p_dip) < 0.1


def total(V):
    return np.trace(UNI.T @ static_T(V) @ UNI) / 3


s_res, s_for, s_dip = total(residual), total(forgotten), total(dipole)
for V, s in ((residual, s_res), (forgotten, s_for)):
    assert abs(rate(V, 0.001) / (pi * s**2 * W1 / 3) - 1) < 0.02
G0 = green(0.0).real
s_second = DIP**2 * 2 * np.trace(G0[3:6, 3:6] - G0[3:6, 21:24]) / 3
assert abs(s_dip / s_second - 1) < 0.02
dm = 0.2
mass_rate = rate(site_term(0, -0.05**2 * dm), 0.05)
assert abs(mass_rate / (pi * dm**2 * W1 / 3 * 0.05**4) - 1) < 0.02
dm_equiv = np.sqrt(a4 / (pi * W1 / 3))
w_cross = float((pi * s_res**2 * W1 / 3 / a4)**0.25)
cross_ratio = rate(residual, w_cross) / rate(good, w_cross)
assert 1.6 < cross_ratio < 2.4

# ---------- silicon-like example (rough inputs) ------------------------------
a_lat, c44, density = 0.543e-9, 80e9, 1e25    # m, Pa, defects per m^3
mass = 2 * 28.085 * const.atomic_mass
k_spring = c44 * a_lat
w0 = np.sqrt(k_spring / mass)
frac = density * a_lat**3 / 4
thz = w0 / (2 * pi * 1e12)
to_ev = k_spring * (a_lat / 2)**2 / const.e
speed = vmean * w0 * a_lat / 2
scale = frac * w0
w1 = float(1.0 / thz)
r1 = rate(good, w1)
mesh_shift = rate(good, w1, samples=COARSE) / r1 - 1
angle_shift = rate(good, w1, nt=14) / r1 - 1
assert abs(mesh_shift) < 0.01 and abs(angle_shift) < 0.01
om1 = 2 * pi * 1e12
v_atom = a_lat**3 / 8
debye = speed * (6 * pi**2 / v_atom)**(1 / 3)
gruneisen, temp, film, iso_var, misfit = 1.0, 300.0, 100e-9, 2e-4, 0.2
anharm = 2 * gruneisen**2 * const.k * temp / (c44 * v_atom) * om1**2 / debye
isotope = pi * (iso_var / 2) * W1 / 3 * w1**4 * w0
vacancy_mass = pi * 0.5**2 * W1 / 3 * w1**4 * scale
a4_si = continuum(166 / 80, 64 / 80, 1.0, A)[1]
bb = shell(w1)[0]
forward = np.einsum('ni,ni->n', bb.conj(), bb @ tmatrix(good, w1).T).real
dilute = frac * np.abs(forward).max() / w1**2

print(f"lattice constant {a_lat*1e9:.3f} nm, shear modulus {c44/1e9:.0f} GPa")
print(f"cell mass {mass/const.atomic_mass:.2f} u, spring k {k_spring:.2f} N/m")
print(f"frequency unit sqrt(k/M)/2pi {thz:.3f} THz; 1 THz is w = {w1:.4f}")
print(f"model TA, LA at X: {2*thz:.2f}, {np.sqrt(8)*thz:.2f} THz")
print(f"defects {density*1e-6:.1e} per cm3, fraction per cell {frac:.3e}")
print(f"spring change {SOFT:.2f} k on 12 bonds; mean speed {speed:.0f} m/s")
print(f"polarizability A11, A12 (reduced) {A[0,0]:.4f}, {A[0,4]:.4f}")
print(f"A44 (reduced) {(A[5,5]+A[7,7]+2*A[5,7])/4:.4f}; unit {to_ev:.2f} eV")
print(f"A from T matrix vs relaxed cells, relative gap {A_error:.1e}")
print(f"cell-size shift of A, 1000 cells to limit {cell_shift:.1e}")
print(f"state-density factor W (reduced) {W1:.5f}")
print(f"quartic coefficient a4 (reduced) {a4:.5f}; Born {a4_born:.5f}")
print(f"T-matrix rate over quartic law at w=0.03: {law_ratio:.4f}")
print(f"extinction over golden-rule rate at w=0.3: {balance:.4f}")
print(f"simulation w {w_sim:.4f}: rate {rate_sim:.5f}, golden {rate_golden:.5f}")
print(f"  power drift {drift:.1e}, Im G continued/surface {cont_sim:.4f}")
print(f"rotation coupling: central {rot_central:.1e}, isotropic {rot_iso:.3f}")
print(f"exponent: correct {p_good:.4f}, isotropic bonds {p_iso:.4f}")
print(f"exponent: self-term error {p_res:.4f}, self terms omitted {p_for:.4f}")
print(f"exponent, residuals +r,-r: Born {p_dip_born:.4f}, full {p_dip:.4f}")
print(f"r {DIP:.2f} k; total s {s_dip:.3e} k, second order {s_second:.3e} k")
print(f"self-term error {RESID:.3f} k = {RESID*k_spring:.2f} N/m")
print(f"dressed total s: error {s_res:.5f} k, omitted {s_for:.4f} k")
print("isolated-defect rate times defect fraction, 1/s: correct | self-term error | self terms omitted")
for f in (0.1, 0.3, 1.0, 2.0):
    w = float(f / thz)
    r = [scale * rate(V, w) for V in (good, residual, forgotten)]
    print(f"  {f:.1f} THz: {r[0]:.3e} | {r[1]:.3e} | {r[2]:.3e}")
print(f"crossover frequency {w_cross*thz:.3f} THz")
print(f"erroneous over correct rate at crossover {cross_ratio:.3f}")
print(f"equivalent mass change |dM/M| {dm_equiv:.3f}")
print(f"mesh shift at 1 THz {mesh_shift:.1e}, angular shift {angle_shift:.1e}")
print(f"rate over quartic law at 1 THz {r1/(a4*w1**4):.4f}")
w2 = float(2.0 / thz)
print(f"rate over quartic law at 2 THz {rate(good, w2)/(a4*w2**4):.4f}")
print("neglected effects at 1 THz, rough inputs:")
print(f"  anharmonic, {temp:.0f} K, Grueneisen {gruneisen:.0f}: {anharm:.2e} 1/s")
print(f"  boundaries of a {film*1e9:.0f} nm film: {speed/film:.2e} 1/s")
print(f"  isotopes, mass variance {iso_var:.0e}: {isotope:.2e} 1/s")
print(f"  half the cell mass missing: {vacancy_mass:.2e} 1/s")
print(f"  strain field, misfit {misfit:.1f} cell: |dM/M| like "
      f"{2*gruneisen*misfit:.2f}")
print(f"  a4 with C11,C12,C44 = 166,64,80 GPa over model: {a4_si/a4:.3f}")
print(f"  largest relative shift of w^2 by the correct defects: {dilute:.1e}")
print("finished without a failed check")
```

It prints:

```
lattice constant 0.543 nm, shear modulus 80 GPa
cell mass 56.17 u, spring k 43.44 N/m
frequency unit sqrt(k/M)/2pi 3.435 THz; 1 THz is w = 0.2911
model TA, LA at X: 6.87, 9.71 THz
defects 1.0e+19 per cm3, fraction per cell 4.003e-04
spring change -0.50 k on 12 bonds; mean speed 5299 m/s
polarizability A11, A12 (reduced) -2.3370, -1.1058
A44 (reduced) -1.1994; unit 19.99 eV
A from T matrix vs relaxed cells, relative gap 1.5e-04
cell-size shift of A, 1000 cells to limit 8.9e-04
state-density factor W (reduced) 0.17259
quartic coefficient a4 (reduced) 0.14683; Born 0.09954
T-matrix rate over quartic law at w=0.03: 0.9995
extinction over golden-rule rate at w=0.3: 1.0000
simulation w 0.8210: rate 0.04455, golden 0.04490
  power drift 1.5e-02, Im G continued/surface 1.0016
rotation coupling: central 5.6e-17, isotropic 1.435
exponent: correct 4.0000, isotropic bonds 3.9981
exponent: self-term error 0.0000, self terms omitted -0.0000
exponent, residuals +r,-r: Born 2.0000, full 0.0061
r 0.10 k; total s -7.175e-03 k, second order -7.162e-03 k
self-term error 0.050 k = 2.17 N/m
dressed total s: error 0.04838 k, omitted 1.9873 k
isolated-defect rate times defect fraction, 1/s: correct | self-term error | self terms omitted
  0.1 THz: 9.109e+02 | 3.659e+06 | 6.165e+09
  0.3 THz: 7.378e+04 | 3.759e+06 | 6.160e+09
  1.0 THz: 9.102e+06 | 1.287e+07 | 6.105e+09
  2.0 THz: 1.456e+08 | 1.451e+08 | 5.919e+09
crossover frequency 0.796 THz
erroneous over correct rate at crossover 2.038
equivalent mass change |dM/M| 0.901
mesh shift at 1 THz 2.1e-07, angular shift 4.9e-06
rate over quartic law at 1 THz 0.9987
rate over quartic law at 2 THz 0.9982
neglected effects at 1 THz, rough inputs:
  anharmonic, 300 K, Grueneisen 1: 2.69e+09 1/s
  boundaries of a 100 nm film: 5.30e+10 1/s
  isotopes, mass variance 2e-04: 2.80e+06 1/s
  half the cell mass missing: 2.80e+06 1/s
  strain field, misfit 0.2 cell: |dM/M| like 0.40
  a4 with C11,C12,C44 = 166,64,80 GPa over model: 0.699
  largest relative shift of w^2 by the correct defects: 5.0e-04
finished without a failed check
```
